An upper bound on minimum noise temperature from positive noise correlations

**The question at the bench**

A gallium nitride transistor is to serve as a low-noise amplifier at 10 GHz. A tuner presents different source admittances to its gate, and the noise is recorded for each. The result is condensed into four real numbers: the minimum noise temperature Tmin, the noise resistance Rn, and the optimum source admittance Yopt = Gopt + jBopt. Can these be any four numbers, or does a real amplifier tie them together? If it does, a data set can be rejected without repeating the measurement.

Take the amplifier as a linear two-port at one frequency. Its internal noise can be moved to the input as a series voltage e and a shunt current i:

V1 = K11 V2 + K12 I2 + e
I1 = K21 V2 + K22 I2 + i

The coefficients K describe the noiseless amplifier. The source has admittance Ys = Gs + jBs with Gs > 0 and drives a current Is, so that I1 = Is − Ys V1. Inserting both equations and collecting the noise on the left gives

Is − (i + Ys e) = (K21 + Ys K11) V2 + (K22 + Ys K12) I2.

The amplifier noise therefore acts as an addition −(i + Ys e) to the source current. The sign drops out of its mean square, but the relative sign of i and Ys e matters.

A source conductance Gs at temperature T produces a current noise 4kT Gs per hertz, in the classical limit. The noise temperature Te is the source temperature that would produce as much noise as the amplifier adds. I measure all mean squares in units of 4kT0 per hertz, with T0 = 290 K, and write

Rn = <|e|²>, g = <|i|²>, c = <i e*> = cr + j ci.

Here Rn is a resistance, g a conductance, and c dimensionless. Define P(Y) = <|i + Y e|²>. Then 4kTe Gs = 4kT0 P(Ys), or

Te(Ys) = T0 P(Ys)/Gs.

The amplifier noise is assumed to be independent of the source noise, and e and i must not change when the source is tuned.

**Simplest case: one internal noise source**

If a single random process causes all the noise and e is not zero, i is proportional to e: i = y e, with y = Gy + jBy. Then P(Ys) = Rn|y + Ys|² and

Te = T0 Rn [(Gs + Gy)² + (Bs + By)²]/Gs.

The second square vanishes at Bs = −By. For the rest,

(Gs + Gy)²/Gs = Gs + Gy²/Gs + 2Gy = (Gs − |Gy|)²/Gs + 2|Gy| + 2Gy.

For Gy ≠ 0 the minimum lies at Gs = |Gy|, so Gopt = |Gy| and

Tmin = 2T0 Rn (|Gy| + Gy).

There are two outcomes. If Gy < 0, the source Ys = −y is passive, the two noise contributions cancel, and Tmin = 0. If Gy > 0, complete cancellation would need a source with negative conductance. The best passive source is Ys = y*, and it gives

Tmin = 4T0 Rn Gopt.

The opposite limit is noise without correlation, c = 0, with g > 0. Then P = g + Rn(Gs² + Bs²), the best susceptance is zero, and

Te = T0(g/Gs + Rn Gs) = T0 [Rn(Gs − √(g/Rn))²/Gs + 2√(g Rn)].

Hence Gopt = √(g/Rn) and Tmin = 2T0 Rn Gopt, half of the value for full correlation with Gy > 0. These cases suggest that 4T0 Rn Gopt is a ceiling. A proof must cover every partial correlation.

**General correlation: finding the minimum**

Expanding the square for any complex Y = G + jB,

P(Y) = <(i + Y e)(i* + Y* e*)> = g + |Y|² Rn + Y* c + Y c*.

The last two terms are complex conjugates, so their sum is 2Re(Y* c) = 2Re[(G − jB)(cr + j ci)] = 2G cr + 2B ci. Therefore

P(Y) = g + Rn(G² + B²) + 2G cr + 2B ci.

Assume Rn > 0. The terms in B form a square:

Rn B² + 2B ci = Rn(B + ci/Rn)² − ci²/Rn.

The best susceptance is thus Bopt = −ci/Rn for every G. With it,

Te/T0 = Rn G + (g − ci²/Rn)/G + 2cr.

The bracket equals P at the purely imaginary value Y = jBopt. It is a mean square and cannot be negative, so it may be written as Rn Gopt², which defines

Gopt = √(Rn g − ci²)/Rn.

Since Rn G + Rn Gopt²/G = Rn(G − Gopt)²/G + 2Rn Gopt, the minimum for Gopt > 0 is at G = Gopt, and

Tmin = 2T0(Rn Gopt + cr).

Restoring both squares gives the noise temperature for any source:

Te(Ys) = Tmin + (T0 Rn/Gs)|Ys − Yopt|².

For c = 0 this returns the uncorrelated limit. For i = y e one has c = y Rn, so cr = Rn Gy and Rn g − ci² = Rn² Gy², which returns the single-source result.

Two singular cases stand apart. If Rn = 0, then e = 0 and c = 0, so Te = T0 g/Gs; for g > 0 it approaches zero as Gs grows without reaching it, and there is no finite optimum. If Gopt = 0 with Rn > 0, then P(jBopt) = 0, which means i = −jBopt e. Along Bs = Bopt this gives Te = T0 Rn Gs, which approaches zero as Gs → 0 without reaching it. From here on Rn > 0 and Gopt > 0.

**The bound from one admittance**

Multiplying the last formula for Te by Gs/T0 gives

P(Y) = G Tmin/T0 + Rn|Y − Yopt|².

It was derived for G > 0, but both sides are quadratic polynomials in G and B. Comparing coefficients shows that they agree everywhere. The coefficient of G is Tmin/T0 − 2Rn Gopt = 2cr. That of B is −2Rn Bopt = 2ci. The constant is Rn(Gopt² + Bopt²) = g. The identity therefore holds for negative G as well.

Positivity now enters. The correlation matrix of the pair (e, i),

M = [[Rn, c*], [c, g]],

is positive semidefinite because <|αe + βi|²> ≥ 0 for all complex α and β. In particular P(Y) ≥ 0 for every complex Y, including those with negative conductance. No active source has to be built, since P(Y) is the mean square of a combination of two noise signals that exist whatever is connected.

Choose Y = −Yopt* = −Gopt + jBopt, the mirror image of the optimum in the imaginary axis. Then Y − Yopt = −2Gopt, and

P(−Yopt*) = −Gopt Tmin/T0 + 4Rn Gopt² = (Gopt/T0)(4T0 Rn Gopt − Tmin) ≥ 0.

Because Gopt/T0 is positive,

Tmin ≤ 4T0 Rn Gopt.

The choice Y = Yopt gives P(Yopt) = Gopt Tmin/T0 ≥ 0, hence Tmin ≥ 0.

Equality in the upper bound requires <|i − Yopt* e|²> = 0, that is, i = Yopt* e. Then cr = Rn Gopt > 0. This is the single-source case with Gy > 0, which was already seen to reach the ceiling.

The value chosen for T0 does not matter. The product 4kT0 Rn is the physical voltage noise density, so the bound is that density times Gopt/k.

**What the bound says about mismatch**

Read in the other direction, the inequality sets a least value for the noise resistance, T0 Rn ≥ Tmin/(4Gopt). Inserted in the formula for Te, it gives

Te(Ys) ≥ Tmin [1 + |Ys − Yopt|²/(4Gs Gopt)].

An amplifier with a given nonzero Tmin and given Yopt cannot be made arbitrarily tolerant of a wrong source admittance. At Ys = Yopt the statement reduces to Te ≥ Tmin, as it must.

**Is the bound also sufficient?**

Write N = Rn Gopt. From the formula for Gopt, N² = Rn g − ci², and from that for Tmin, cr = Tmin/(2T0) − N. The determinant of M is then

Rn g − |c|² = N² − cr² = (N + cr)(N − cr) = [Tmin/(2T0)] [2N − Tmin/(2T0)],

or

Rn g − |c|² = Tmin(4T0 N − Tmin)/(4T0²).

It vanishes at both ends of the permitted range, in agreement with the two single-source outcomes.

Now suppose that four numbers are given with Rn > 0, Gopt > 0 and 0 ≤ Tmin ≤ 4T0 N. Build M from them with cr = Tmin/(2T0) − N, ci = −Rn Bopt and g = Rn|Yopt|². Completing a square gives

|α|² Rn + |β|² g + 2Re(α*β c) = Rn|α + βc/Rn|² + |β|² (Rn g − |c|²)/Rn.

Both terms on the right are nonnegative, so M is a permissible correlation matrix. The two inequalities are therefore equivalent to positivity, and at a single frequency positivity gives no further restriction on the four numbers.

A tempting companion is Tmin ≥ 2T0 N. Since

4T0 N/Tmin = 2N/(N + cr),

the ratio lies between 1 and 2 when cr ≥ 0, but exceeds 2 when cr < 0. Positivity fixes only |cr| ≤ N, not the sign. As a test, 100 amplifiers were generated, each with two random internal noise sources, and their minima were found by numerical search. All obeyed the upper bound, and the largest Tmin was 0.993 of it. In 46 of them the ratio exceeded 2, and these were the ones with cr < 0.

**A matching network in front**

Measurements may refer to the chip or to the package. Let a lossless reciprocal network stand before the amplifier. Its impedance matrix is symmetric and imaginary. Its chain matrix has the elements Z11/Z21, (Z11 Z22 − Z12 Z21)/Z21, 1/Z21 and Z22/Z21, so the diagonal is real, the rest is imaginary, and the determinant is Z12/Z21 = 1. A plain series reactance X has no impedance matrix, but its chain matrix [[1, jX], [0, 1]] has the same form. With real p, q, r, s,

e' = p e + jq i, i' = jr e + s i, ps + qr = 1.

The new correlation is

c' = <(jr e + s i)(p e* − jq i*)> = jrp Rn + rq c* + sp c − jsq g.

Its real part is (rq + sp)cr = cr. The determinant of M is multiplied by |ps + qr|² = 1. Since N² = det M + cr² with N > 0, the product Rn Gopt is unchanged, and so is Tmin = 2T0(N + cr). The test of the data gives the same verdict at either plane, provided that the network between them is lossless.

**A transistor with two noise sources**

The intrinsic transistor has a gate capacitance C in series with a resistor Ri. The voltage Vc across C controls the drain current. The resistor contributes a noise voltage er at temperature Tg. The output conductance gds contributes a noise current id at an effective temperature Td, which is a parameter for the strength of the drain noise and not the temperature of the crystal. The two are taken as uncorrelated. With I2 flowing into the drain,

I2 = gm Vc + gds V2 + id, I1 = jωC Vc, V1 = (1 + jωC Ri)Vc + er.

Solving the first equation, Vc = (I2 − gds V2 − id)/gm, and inserting it in the others, the noise terms are

i = −jωC id/gm, e = er − (1 + jωC Ri) id/gm.

In units of 4kT0, <|er|²> = Tg Ri/T0 and <|id|²>/gm² = Td gds/(T0 gm²), which I call D. Hence

Rn = Tg Ri/T0 + D(1 + ω²C²Ri²)
g = D ω²C²
c = D(jωC)(1 − jωC Ri) = D(ω²C²Ri + jωC).

The two minus signs in i and e cancel in c. In the determinant the terms in D² cancel, leaving

Rn g − |c|² = (Tg Ri/T0) D ω²C².

Take gm = 60 mS, gds = 4 mS, C = 0.20 pF, Ri = 3.0 Ω, Tg = 300 K and Td = 2000 K at 10 GHz. Then ωC = 12.57 mS and

D = 2000 × 0.004/(290 × 0.060²) = 7.66 Ω
Rn = 3.10 + 7.66 × (1 + 0.0377²) = 10.78 Ω
g = 7.66 × 0.01257² S = 1.210 mS
c = 0.00363 + 0.0963j.

The determinant is 0.003755, so N = √(0.003755 + 0.00363²) = 0.0614. It follows that Gopt = 0.0614/10.78 S = 5.70 mS and Bopt = −0.0963/10.78 S = −8.93 mS. The negative sign means an inductive source, as expected for a capacitive gate. Finally,

Tmin = 2 × 290 K × (0.06139 + 0.00363) = 37.7 K
4T0 N = 4 × 290 K × 0.06139 = 71.2 K.

The minimum noise figure, 10 log10(1 + Tmin/T0), is 0.53 dB. A nodal analysis of the circuit, followed by a search over source admittances, gives the same 37.7 K. The ratio of bound to minimum is 1.89, close to the value 2 that belongs to cr = 0, because cr is small compared with N. This does not mean that e and i are nearly uncorrelated: |c|/√(Rn g) is 0.84, but c is almost purely imaginary, and ci shifts Bopt without entering the ratio at fixed N.

For a 50 Ω source the model gives Te = 82 K. The mismatch inequality can be evaluated here: |Ys − Yopt|² = 14.30² + 8.93² = 284 mS², and 4Gs Gopt = 4 × 20 × 5.70 = 456 mS². Any amplifier with this Tmin and Yopt must have at least 37.7 × (1 + 284/456) = 61 K at 50 Ω.

Now let Tg → 0 with all else fixed. One noise source remains, the determinant vanishes, and cr > 0. The bound must be reached, and the circuit calculation gives 4.21 K for both Tmin and its ceiling. Gopt falls to 0.47 mS. With the source retuned to the new optimum, this transistor is much quieter, although it sits at the ceiling. At a fixed 50 Ω source the gain is smaller: Te falls from 82 to 64 K. Closeness to the bound indicates correlation, not poor noise performance.

A bond wire of 0.1 nH and a shunt capacitance of 30 fF in front of the gate test the invariance. With the capacitance on the source side of the wire, Rn changes from 10.78 to 9.61 Ω and Gopt from 5.70 to 6.38 mS; this change is due to the wire alone, since a shunt capacitance at the input only shifts Bopt. With the capacitance between wire and gate, as for an on-chip pad, Rn is 9.4 Ω and Gopt is 6.55 mS. In both orders Tmin and the bound remain at 37.7 and 71.2 K.

**A false data set**

Keep Rn and Yopt, but suppose that the report states Tmin = 85.5 K, 20 percent above the bound. Nothing looks wrong in a plot of Te: the formula gives at least 85.5 K for every passive source. Yet

P(−Yopt*) = 5.70 mS × (71.2 − 85.5)/290 = −0.28 mS,

a negative mean square. For the true data the same quantity is +0.66 mS. With e and i scaled to 50 Ω, the smaller eigenvalue of M is −0.0125 for the false set and +0.0144 for the true one. Positive noise temperatures at all passive sources are thus no proof of consistency. In measured data, a violation counts as evidence of a fault only if it exceeds the combined uncertainty of Tmin, Rn and Gopt.

**How far the model is from a real device**

The parameters are round illustrative values, of a plausible order for a gallium nitride transistor with a gate about 0.15 µm long and 200 µm wide. The drain temperature is an assumed value, and the result depends on it: in the intrinsic model, Td = 1000 K would give Tmin = 26 K, and Td = 4000 K would give 55 K. The intrinsic model is optimistic, since a real device has resistive contacts, gate leakage and a hot channel. Each change below is made alone, with the other parameters held fixed. Access resistances of 1.5, 2 and 3 Ω at gate, source and drain raise Tmin from 37.7 to 57 K. A gate leakage of 10 µA with full shot noise raises it to 47 K if it flows between gate and source, and to 49 K if it flows between gate and drain. A gate resistor at 400 K together with gm reduced to 48 mS gives 55 K. A gate-drain capacitance of 25 fF changes Tmin by less than 1 K. With all of these together, and the access resistances also at 400 K, Tmin is 94 K, or 10 log10(1 + 94/290) = 1.2 dB, and the bound is 175 K. In this example the changes multiply the intrinsic Tmin by 2.5, while the ratio of bound to minimum stays near 1.86. These figures take the leakage between gate and source; with the leakage between gate and drain, Tmin is 97 K, the bound 176 K and the ratio 1.81. Td was kept at 2000 K throughout; in a real device it can change with bias and channel heating, and Tmin changes with it.

This ratio is sensitive to an imaginary correlation between gate and drain noise. Let ρ = <id er*>/√(<|id|²><|er|²>). The extra term in c is <i er*> = −jωC<id er*>/gm, which equals −jρ√(D ω²C² Tg Ri/T0) = −0.0613 jρ. For ρ = −0.3j this is −0.0184, so cr becomes 0.0036 − 0.0184 = −0.0148. The ratio must then exceed 2, and the circuit calculation gives 2.65, with Tmin = 26 K. For ρ = +0.3j it gives 1.48, with Tmin = 49 K. A real ρ makes the extra term purely imaginary and leaves cr unchanged: for ρ = ±0.3 the ratio is 1.88 and Tmin is 36 K, while Rn moves to 7.9 Ω for ρ = +0.3 and to 13.7 Ω for ρ = −0.3. These values of ρ are chosen to show the effect and are not claimed for a particular device.

Two smaller effects concern the noise spectrum. If flicker noise equals the white drain noise at an assumed 10 MHz and falls as 1/f, it adds 0.1 percent to the drain noise at 10 GHz. The half-quantum scale hf/(2k) is 0.24 K, under 1 percent of Tmin, so the classical noise densities suffice here. When Tmin approaches that scale, the definition of noise temperature itself must be reconsidered. The remaining figures are in the numerical output.

Numbers as computed

```
reference temperature T0 = 290 K, frequency = 10 GHz
gm = 60 mS, gds = 4 mS, Cgs = 0.20 pF, Ri = 3.0 ohm
Tg = 300 K, Td = 2000 K
gm/(2 pi Cgs) = 47.7 GHz
omega*Cgs = 12.566 mS, omega*Cgs*Ri = 0.0377
D = Td gds/(T0 gm^2) = 7.663 ohm, Tg Ri/T0 = 3.103 ohm
Rn = 10.777 ohm, g = 1.2101 mS
c = 0.00363 + j 0.09629 (dimensionless)
determinant Rn g - |c|^2 = 3.7554e-03
Gopt = 5.696 mS, Bopt = -8.935 mS
Rn*Gopt = 0.06139
Tmin, formula = 37.711 K; circuit search = 37.711 K
bound 4 T0 Rn Gopt = 71.211 K, bound/Tmin = 1.888
minimum noise figure = 0.531 dB
noise figure if Tmin were at the bound = 0.954 dB
Te for a 50 ohm source = 82.16 K
P(-Yopt*) = 0.6580 mS
eigenvalues, 50 ohm scaling = 0.01435, 0.26170
false data: Tmin = 85.45 K with the same Rn and Yopt
false data: smallest Te on passive grid = 86.07 K
false data: P(-Yopt*) = -0.2797 mS
false data: eigenvalues = -0.01254, 0.28858
random amplifiers: 100, with bound/Tmin above 2: 46
random amplifiers: largest Tmin/bound = 0.9933
variant: Tmin (K), bound (K), bound/Tmin, Rn (ohm), Gopt (mS)
intrinsic model: 37.71, 71.21, 1.888, 10.78, 5.696
noiseless gate resistor: 4.21, 4.21, 1.000, 7.67, 0.473
bond wire 0.1 nH, pad 30 fF: 37.71, 71.21, 1.888, 9.61, 6.385
gate-drain capacitance 25 fF: 37.04, 71.06, 1.918, 10.75, 5.699
access Rg 1.5, Rs 2, Rd 3 ohm: 57.16, 105.17, 1.840, 14.74, 6.152
gate leakage 10 uA: 46.75, 89.29, 1.910, 10.78, 7.142
gate 400 K, gm 48 mS: 54.70, 102.81, 1.880, 16.13, 5.496
noise correlation +0.3j: 49.00, 72.46, 1.479, 10.89, 5.737
noise correlation -0.3j: 26.41, 69.94, 2.648, 10.67, 5.652
Cgd, access, leakage, heat: 94.30, 175.05, 1.856, 21.42, 7.045
flicker/white drain noise, 10 MHz corner = 0.0010
half-quantum noise scale h f/(2k) = 0.240 K
```
